# Lampert's exact current-voltage curve for a trap-free film with background carriers: a program that tests the result

```python
"""Lampert's current-voltage law for a trap-free film with background carriers.

Electrons drift from a cathode (x=0, zero field) to an anode (x=L).
n0: background density, neutralized by fixed charge; u=n0/n at the anode.
w=-u-ln(1-u), v=w-u^2/2, eps=kappa*eps0 (SI) or kappa/(4 pi) (Gaussian).
Claim: J=(e^2 n0^2 mu L/eps)/w and V=(e n0 L^2/eps)*v/w^2.
Reduced current j=1/w; reduced voltage phi=v/w^2.
The law is tested against direct integration of drift and Poisson equations.
A separate boundary-value solution restores diffusion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq
from scipy.special import lambertw

e = const.e
length = 300e-9
kappa = 4.0
mobility = 1e-3 * 1e-4
background = 1e16 * 1e6
temperature = 300.0
eps = kappa * const.epsilon_0
voltage_unit = e * background * length**2 / eps
current_unit = e**2 * background**2 * mobility * length / eps
thermal_voltage = const.k * temperature / e


def functions_from_log(s):
    """s=-ln(1-u) keeps full precision when u is close to one."""
    u = -np.expm1(-s)
    return u, s - u, s - u - u**2 / 2


def state_at_voltage(phi):
    def mismatch(s):
        _, w, v = functions_from_log(s)
        return v / w**2 - phi
    s = brentq(mismatch, 1e-3, 1e3, xtol=1e-14, rtol=1e-14)
    return functions_from_log(s)


def reduced_current(phi):
    return 1 / state_at_voltage(phi)[1]


def integrate_film(current, distance=length, gamma=0.0):
    """Integrate E^2 and potential; mobility is mu*exp(gamma*sqrt(E))."""
    def rhs(x, y):
        field = np.sqrt(max(y[0], 0.0))
        mu_local = mobility * np.exp(gamma * np.sqrt(field))
        slope = 2 * (current / (mu_local * eps) - e * background * field / eps)
        return [slope, field]
    result = solve_ivp(rhs, (0, distance), [0.0, 0.0], method="DOP853",
                       rtol=1e-9, atol=[1e2, 1e-10])
    assert result.success
    return np.sqrt(result.y[0, -1]), result.y[1, -1]


# Parametric law against direct integration in physical units.
largest_error = 0.0
for u in (0.05, 0.3, 0.7, 0.95, 0.9999):
    _, w, v = functions_from_log(-np.log1p(-u))
    current = current_unit / w
    field, voltage = integrate_film(current)
    ratio = e * background * mobility * field / current
    error_v = abs(voltage / (voltage_unit * v / w**2) - 1)
    error_u = abs(ratio / u - 1)
    largest_error = max(largest_error, error_v, error_u)
    j = 1 / w
    u_explicit = 1 + lambertw(-np.exp(-1 - 1 / j)).real
    phi_explicit = j - j**2 * u_explicit**2 / 2
    assert abs(phi_explicit * voltage_unit / voltage - 1) < 1e-5
assert largest_error < 1e-5

# Logarithmic slope against finite differences of the inverted curve.
for phi in (0.05, 0.3, 1.0, 5.0, 50.0):
    u, w, v = state_at_voltage(phi)
    h = 1e-4
    numerical = np.log(reduced_current(phi * np.exp(h))
                       / reduced_current(phi * np.exp(-h))) / (2 * h)
    slope = v / (2 * v - u * w)
    assert abs(slope - numerical) < 1e-6
    assert 1 < slope < 2

# Limiting laws and their corrections.
low_phi = 0.1
low_error = abs((1 - np.sqrt(1 - 2 * low_phi)) / reduced_current(low_phi) - 1)
assert low_error < 1e-4
remainder = reduced_current(50.0) - 9 * 50.0**2 / 8 - 3 * 50.0 / 4
assert abs(remainder - 7 / 120) < 0.01
phi_grid = np.geomspace(0.03, 100, 800)
j_grid = np.array([reduced_current(p) for p in phi_grid])
sum_ratio = (phi_grid + 9 * phi_grid**2 / 8) / j_grid
assert np.all(sum_ratio > 1)
worst = np.argmax(sum_ratio)
high = phi_grid >= 1
high_law = 9 * phi_grid**2 / 8 + 3 * phi_grid / 4 + 7 / 120
high_error = np.max(np.abs(high_law[high] / j_grid[high] - 1))
assert high_error < 0.01

# Gaussian and SI forms must give the same physical voltage.
charge_esu = e * const.c * 10
statvolt = const.c / 1e6
gaussian_unit = (4 * np.pi * charge_esu * background * 1e-6
                 * (length * 100)**2 / kappa)
assert abs(gaussian_unit * statvolt / voltage_unit - 1) < 1e-6

# Density profile at 4 V.
u4, w4, v4 = state_at_voltage(4 / voltage_unit)
current4 = current_unit / w4
field4 = current4 * u4 / (e * background * mobility)
w_half = functions_from_log(np.log(2))[1]
x_double = length * w_half / w4
field_half, _ = integrate_film(current4, x_double)
assert abs(e * background * mobility * field_half / current4 - 0.5) < 1e-5

# Drift plus diffusion: equal ohmic contacts, reduced variables.
contact_ratio = 100.0
grid = 0.5 * (1 - np.cos(np.pi * np.linspace(0, 1, 401)))


def solve_diffusion(phi, tau, guess, j_guess):
    def rhs(x, y, p):
        log_n = np.clip(y[0], -20, 20)
        return np.vstack([(y[1] - p[0] * np.exp(-log_n)) / tau,
                          np.exp(log_n) - 1, y[1]])

    def boundary(a, b, p):
        return np.array([a[0] - np.log(contact_ratio),
                         b[0] - np.log(contact_ratio), a[2], b[2] - phi])
    return solve_bvp(rhs, boundary, grid, guess, p=[j_guess],
                     tol=1e-4, max_nodes=4000)


def follow_solutions(targets):
    """Follow the solution through successive (voltage, thermal voltage)."""
    tau = targets[0][1]
    x0 = np.sqrt(2 * tau / contact_ratio)
    density = 1 + 2 * tau / (grid + x0)**2 + 2 * tau / (1 - grid + x0)**2
    log_n = np.log(density)
    field = tau * np.gradient(log_n, grid)
    guess = np.vstack([log_n, field, tau * (log_n - log_n[0])])
    solution = solve_diffusion(0.0, tau, guess, 0.0)
    assert solution.success
    position = np.array([0.0, tau])
    currents = []
    for target in targets:
        start, end = position.copy(), np.array(target)
        fraction, step = 0.0, 0.1
        while fraction < 1:
            trial_fraction = min(1.0, fraction + step)
            trial = start + trial_fraction * (end - start)
            candidate = solve_diffusion(trial[0], trial[1],
                                        solution.sol(grid), solution.p[0])
            if candidate.success:
                solution, fraction = candidate, trial_fraction
                step *= 1.5
            else:
                step /= 2
                assert step > 1e-4
        position = end
        j = solution.p[0]
        f0, f1 = solution.y[1, 0], solution.y[1, -1]
        assert abs(j - end[0] - (f1**2 - f0**2) / 2) < 2e-3 * j
        currents.append(j)
    return currents


tau = thermal_voltage / voltage_unit
targets = [(volts / voltage_unit, tau) for volts in (1, 4, 8)]
targets.append((8 / voltage_unit, tau / 4))
diffusion_currents = follow_solutions(targets)
diffusion_ratios = [j / reduced_current(t[0])
                    for j, t in zip(diffusion_currents, targets)]
assert abs(diffusion_ratios[3] - 1) < abs(diffusion_ratios[2] - 1)

# Field-dependent mobility; gamma is a rough model value.
gamma_cm = 1e-3
gamma = gamma_cm * 0.1
mobility_ratios = []
for volts in (4, 8):
    base = current_unit * reduced_current(volts / voltage_unit)
    plain = brentq(lambda c: integrate_film(c)[1] - volts,
                   0.5 * base, 2 * base, rtol=1e-8)
    assert abs(plain / base - 1) < 1e-5
    altered = brentq(lambda c: integrate_film(c, gamma=gamma)[1] - volts,
                     0.5 * base, 5 * base, rtol=1e-8)
    mobility_ratios.append(altered / base)

# Completely filled traps reduce the net fixed positive charge.
trap_density = 1e15 * 1e6
net_background = background - trap_density
trap_v_unit = e * net_background * length**2 / eps
trap_j_unit = e**2 * net_background**2 * mobility * length / eps
trap_current = trap_j_unit * reduced_current(4 / trap_v_unit)

# Heating at the centre of a disc on a thick glass substrate, for the
# current at 300 K. The extra current from the warmer film is left out; at
# 8 V it would raise the heating to about 15 K and the mobility ratio to 1.43.
radius, glass_conductivity, activation = 1e-4, 1.0, 0.2
breakdown = 1e8

print(f"film thickness: {length * 1e9:.0f} nm")
print(f"dielectric constant: {kappa:.1f}")
print(f"mobility: {mobility * 1e4:.1e} cm2/Vs")
print(f"background density: {background * 1e-6:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K")
print(f"voltage unit e n0 L^2/eps: {voltage_unit:.4f} V")
print(f"same voltage unit, Gaussian: {gaussian_unit:.6f} statvolt")
print(f"current unit: {current_unit * 1e-4:.5f} A/cm2")
print(f"largest error, law vs integration: {largest_error:.1e}")
print("V (V) | J (A/cm2) | u at anode | log slope")
for volts in (0.5, 1, 2, 4, 8):
    u, w, v = state_at_voltage(volts / voltage_unit)
    print(f"{volts:.1f} | {current_unit / w * 1e-4:.5f} | {u:.5f} | "
          f"{v / (2 * v - u * w):.4f}")
print(f"4 V: reduced voltage phi: {4 / voltage_unit:.5f}")
print(f"4 V: w: {w4:.5f}")
print(f"4 V: v: {v4:.5f}")
print(f"4 V: anode field: {field4 * 1e-8:.4f} MV/cm")
print(f"4 V: anode density: {background / u4 * 1e-6:.3e} cm^-3")
print(f"4 V: n=2 n0 at x: {x_double * 1e9:.1f} nm")
phi_cross = 8 / 9
j_cross = reduced_current(phi_cross)
print(f"crossing voltage of limiting laws: {phi_cross * voltage_unit:.3f} V")
print(f"true J / either law at crossing: {j_cross / phi_cross:.4f}")
print(f"largest excess of summed laws: {100 * (sum_ratio[worst] - 1):.2f} %")
print(f"phi at largest excess: {phi_grid[worst]:.3f}")
print(f"low-V closed form error, phi=0.1: {low_error:.1e}")
print(f"high-V three-term error, phi 1-100: {100 * high_error:.2f} %")
print(f"high-V constant at phi=50: {remainder:.5f} (7/120={7 / 120:.5f})")
print(f"thermal voltage: {thermal_voltage * 1000:.2f} mV")
print(f"contact density: {contact_ratio * background * 1e-6:.1e} cm^-3")
for volts, ratio in zip((1, 4, 8), diffusion_ratios):
    print(f"J with diffusion / Lampert J, {volts} V: {ratio:.4f}")
print(f"same at 8 V, thermal voltage / 4: {diffusion_ratios[3]:.4f}")
print(f"mobility field coefficient: {gamma_cm:.1e} (cm/V)^0.5")
for volts, ratio in zip((4, 8), mobility_ratios):
    print(f"J ratio, field-dependent mobility, {volts} V: {ratio:.4f}")
print(f"filled-trap density: {trap_density * 1e-6:.1e} cm^-3")
print(f"J ratio with filled traps, 4 V: {trap_current / current4:.4f}")
print(f"disc radius: {radius * 1000:.2f} mm")
print(f"glass heat conductivity: {glass_conductivity:.1f} W/(m K)")
print(f"mobility activation energy: {activation:.2f} eV")
for volts in (4, 8):
    current = current_unit * reduced_current(volts / voltage_unit)
    rise = current * volts * radius / glass_conductivity
    factor = np.exp(activation * e / const.k
                    * (1 / temperature - 1 / (temperature + rise)))
    print(f"heating without feedback at {volts} V: {rise:.2f} K; mobility ratio {factor:.3f}")
u8, w8, _ = state_at_voltage(8 / voltage_unit)
field8 = voltage_unit / length * u8 / w8
print(f"rough breakdown field: {breakdown * 1e-8:.1f} MV/cm")
print(f"8 V anode field / breakdown field: {field8 / breakdown:.3f}")
print("tests ok")
```

Printed output:

```
film thickness: 300 nm
dielectric constant: 4.0
mobility: 1.0e-03 cm2/Vs
background density: 1.0e+16 cm^-3
temperature: 300 K
voltage unit e n0 L^2/eps: 4.0714 V
same voltage unit, Gaussian: 0.013581 statvolt
current unit: 0.21744 A/cm2
largest error, law vs integration: 1.4e-11
V (V) | J (A/cm2) | u at anode | log slope
0.5 | 0.02858 | 0.99982 | 1.0754
1.0 | 0.06207 | 0.98880 | 1.1753
2.0 | 0.14848 | 0.90661 | 1.3519
4.0 | 0.40713 | 0.71252 | 1.5574
8.0 | 1.27655 | 0.47607 | 1.7314
4 V: reduced voltage phi: 0.98246
4 V: w: 0.53408
4 V: v: 0.28024
4 V: anode field: 0.1811 MV/cm
4 V: anode density: 1.403e+16 cm^-3
4 V: n=2 n0 at x: 108.5 nm
crossing voltage of limiting laws: 3.619 V
true J / either law at crossing: 1.8050
largest excess of summed laws: 11.70 %
phi at largest excess: 0.525
low-V closed form error, phi=0.1: 3.3e-06
high-V three-term error, phi 1-100: 0.44 %
high-V constant at phi=50: 0.05814 (7/120=0.05833)
thermal voltage: 25.85 mV
contact density: 1.0e+18 cm^-3
J with diffusion / Lampert J, 1 V: 1.2442
J with diffusion / Lampert J, 4 V: 1.1575
J with diffusion / Lampert J, 8 V: 1.1043
same at 8 V, thermal voltage / 4: 1.0370
mobility field coefficient: 1.0e-03 (cm/V)^0.5
J ratio, field-dependent mobility, 4 V: 1.3913
J ratio, field-dependent mobility, 8 V: 1.5748
filled-trap density: 1.0e+15 cm^-3
J ratio with filled traps, 4 V: 0.9559
disc radius: 0.10 mm
glass heat conductivity: 1.0 W/(m K)
mobility activation energy: 0.20 eV
heating without feedback at 4 V: 1.63 K; mobility ratio 1.043
heating without feedback at 8 V: 10.21 K; mobility ratio 1.290
rough breakdown field: 1.0 MV/cm
8 V anode field / breakdown field: 0.379
tests ok
```
